# Read–Shockley energy of a low-angle tilt boundary

Two halves of a crystal are tilted relative to each other by a small angle $\theta$ (in radians) about an axis $z$ lying in their common boundary. The boundary is the plane $x=0$. It consists of straight edge dislocations along $z$ at $x=0$, $y=nD$, with $n$ any integer, and each has Burgers vector $b$ along $x$. The problem is to find the boundary energy per area, $\gamma(\theta)$.

The crystal is infinite, isotropic and linearly elastic, with shear modulus $G$ and Poisson's ratio $\nu$. Nothing depends on $z$ and there is no displacement along $z$ (plane strain). Elasticity fails near a dislocation line, so a cylinder of radius $r_0\ll D$ is cut out around each line. The energy per length inside it is an input, $E_c$. The algebra holds in atomic units, and no constant in it depends on the unit system. Two abbreviations are used:

$$S_0=\frac{Gb}{2\pi(1-\nu)},\qquad W_0=\frac{bS_0}{2}=\frac{Gb^2}{4\pi(1-\nu)} .$$

## (a) How far apart are the dislocations?

**Solution.** Take a vector of length $H$ along the boundary and express it in each of the two lattices, which are rotated by $+\theta/2$ and $-\theta/2$. The two results differ by a vector of length $2H\sin(\theta/2)$ along $x$. The $H/D$ dislocations crossed by the vector must supply this mismatch, so $(H/D)\,b=2H\sin(\theta/2)$ and

$$D=\frac{b}{2\sin(\theta/2)}=\frac b\theta\left(1+\frac{\theta^2}{24}+\dots\right).$$

For small angles $D\simeq b/\theta$.

## (b) What are the stress and energy of one dislocation?

With $r^2=x^2+y^2$ and polar angle $\varphi$ running from $0$ to $2\pi$, consider the displacement

$$u_x=\frac b{2\pi}\left[\varphi+\frac{xy}{2(1-\nu)r^2}\right],$$

$$u_y=-\frac b{2\pi}\left[\frac{1-2\nu}{4(1-\nu)}\ln r^2+\frac{x^2-y^2}{4(1-\nu)r^2}\right].$$

Show that it describes an edge dislocation, and find the energy between radii $r_0$ and $R$.

**Solution.** One turn around the line raises $u_x$ by $b$ and leaves $u_y$ unchanged, as required. Differentiation gives the strains

$$\varepsilon_{xx}=\frac{b}{2\pi}\left[-\frac{y}{r^2}+\frac{y(y^2-x^2)}{2(1-\nu)r^4}\right],$$

$$\varepsilon_{yy}=\frac{b}{4\pi(1-\nu)}\left[-\frac{(1-2\nu)y}{r^2}+\frac{2x^2y}{r^4}\right],$$

$$2\varepsilon_{xy}=\frac{b}{2\pi(1-\nu)}\frac{x(x^2-y^2)}{r^4}.$$

Hooke's law in plane strain reads $\sigma_{xx}+\sigma_{yy}=\frac{2G}{1-2\nu}(\varepsilon_{xx}+\varepsilon_{yy})$, $\sigma_{yy}-\sigma_{xx}=2G(\varepsilon_{yy}-\varepsilon_{xx})$ and $\sigma_{xy}=2G\varepsilon_{xy}$. Hence

$$\Sigma\equiv\sigma_{xx}+\sigma_{yy}=-\frac{2S_0y}{r^2},\qquad \Delta\equiv\sigma_{yy}-\sigma_{xx}=\frac{4S_0x^2y}{r^4},$$

$$\sigma_{xy}=S_0\frac{x(x^2-y^2)}{r^4}.$$

With $z=x+iy$ (here a complex number, not the axis) and $f(z)=1/z$, these are

$$\Sigma=2S_0\,\mathrm{Im}f,\qquad \Delta=2S_0x\,\mathrm{Im}f',\qquad \sigma_{xy}=-S_0x\,\mathrm{Re}f'. \tag{1}$$

Form (1) is in equilibrium for any analytic $f$. Since $\sigma_{xx}=S_0(\mathrm{Im}f-x\,\mathrm{Im}f')$, we have $\partial_x\sigma_{xx}=-S_0x\,\mathrm{Im}f''$, while $\partial_y\sigma_{xy}=-S_0x\,\mathrm{Re}(if'')=S_0x\,\mathrm{Im}f''$, and the sum vanishes. Likewise $\partial_y\sigma_{yy}=S_0(\mathrm{Re}f'+x\,\mathrm{Re}f'')=-\partial_x\sigma_{xy}$.

The traction on a circle, with normal pointing away from the line, is

$$(t_x,t_y)=\frac{S_0}{r}(-\sin2\varphi,\ \cos2\varphi). \tag{2}$$

Its integral over the circle is zero, and so is that of its moment, $xt_y-yt_x=S_0\cos\varphi$. The line therefore carries no net force or torque.

In plane strain $\sigma_{zz}=\nu\Sigma$, and the energy density $\frac12\sigma_{ij}\varepsilon_{ij}$ becomes

$$w=\frac1{4G}\left[\left(\tfrac12-\nu\right)\Sigma^2+\tfrac12\Delta^2+2\sigma_{xy}^2\right]. \tag{3}$$

For one dislocation the last two terms add to $\frac{2S_0^2}{r^2}\cos^2\varphi\,(\sin^22\varphi+\cos^22\varphi)=\frac{2S_0^2}{r^2}\cos^2\varphi$. The first is $(2-4\nu)\frac{S_0^2}{r^2}\sin^2\varphi$. The angular integral of the bracket is $4\pi(1-\nu)S_0^2/r^2$, so

$$W(r_0,R)=\frac{\pi(1-\nu)S_0^2}{G}\int_{r_0}^{R}\frac{dr}{r}=W_0\ln\frac R{r_0}.$$

This grows without limit as $R\to\infty$: an isolated dislocation has no energy of its own independent of the size of the crystal.

## (c) What is the stress of the whole wall?

**Solution.** A dislocation at $y=nD$ has the same $x$ and replaces $z$ by $z-inD$. Since (1) is linear in $f$, it is enough to sum $f$, taking $+n$ and $-n$ together. The logarithmic derivative of the product $\sinh(\pi z/D)=(\pi z/D)\prod_{n\ge1}[1+z^2/(nD)^2]$ gives

$$F(z)=\sum_n\frac1{z-inD}=\frac\pi D\coth\frac{\pi z}D .$$

Inserting $F$ for $f$ in (1) gives the full stress field. On the slip plane $y=0$,

$$\sigma_{xy}(x,0)=S_0\frac{\pi^2x}{D^2\sinh^2(\pi x/D)}. \tag{4}$$

For $x\ll D$ this is $S_0/x$, the stress of one dislocation. For $x\gg D$ it falls as $x\,e^{-2\pi x/D}$. At $x=D$ the ratio to the single-dislocation stress is $\pi^2/\sinh^2\pi=0.074$. The neighbours screen the field, and $D$ will take the place of the outer radius $R$.

The rotation does not decay. For one dislocation, differentiating the displacement gives $\frac12(\partial_xu_y-\partial_yu_x)=-\frac b{2\pi}\frac x{r^2}=-\frac b{2\pi}\mathrm{Re}\frac1z$. For the wall this becomes $-\frac b{2\pi}\mathrm{Re}F$, which tends to $\mp b/(2D)$ as $x\to\pm\infty$. The two crystals differ in orientation by $b/D$, in agreement with (a) at small angle.

## (d) What is the elastic energy per dislocation outside the cores?

**Solution.** Cut the body along $x>r_0$ on each slip plane, so that the displacement is single-valued. In equilibrium the strain energy is half the surface integral of traction times displacement. One cell of height $D$ has four kinds of surface.

*Cell faces and far ends.* The strains and rotation are periodic in $y$, so the displacements on the faces $y=\pm D/2$ differ by a constant vector. Add a rigid rotation that removes the rotation at $x\to-\infty$. The constant is then zero there, and hence along the whole face. Tractions on the two faces are opposite, and their work cancels. At the far ends the traction decays exponentially while the displacement grows at most linearly, so they contribute nothing.

*The cut.* The lower side ($\varphi=2\pi$) has $u_x$ larger by $b$ than the upper side ($\varphi=0$). The outward normal is $+y$ on the lower side and $-y$ on the upper, so the tractions along $x$ are $+\sigma_{xy}$ and $-\sigma_{xy}$. The work is $\frac b2\int_{r_0}^\infty\sigma_{xy}\,dx$. With (4), $u=\pi x/D$ and $u_0=\pi r_0/D$,

$$W_{\rm cut}=W_0\int_{u_0}^\infty\frac{u\,du}{\sinh^2u}=W_0\Big[-u\coth u+\ln\sinh u\Big]_{u_0}^{\infty}.$$

At the upper limit the bracket tends to $-u+(u-\ln2)=-\ln2$. Therefore

$$W_{\rm cut}=W_0\left[u_0\coth u_0-\ln(2\sinh u_0)\right]\simeq W_0\left[1-\ln\frac{2\pi r_0}D\right].$$

As a test, the stresses of the central dislocation and 100 000 neighbours on each side were added and integrated out to $x=4D$, for $r_0/D=0.01$. The result is $3.7676\,W_0$, against $3.7675\,W_0$ from the unexpanded formula.

*The core surface.* Here the outward normal of the body points towards the line, which reverses the sign of (2). With the dislocation's own displacement,

$$W_{\rm surf}=\frac{S_0}2\int_0^{2\pi}(\sin2\varphi\,u_x-\cos2\varphi\,u_y)\,d\varphi .$$

Using $\int_0^{2\pi}\varphi\sin2\varphi\,d\varphi=-\pi$ and $\int_0^{2\pi}\sin^22\varphi\,d\varphi=\int_0^{2\pi}\cos^22\varphi\,d\varphi=\pi$,

$$W_{\rm surf}=\frac{S_0b}{4\pi}\left[-\pi+\frac{2\pi}{4(1-\nu)}\right]=-W_0\frac{1-2\nu}{4(1-\nu)} .$$

The logarithm in $u_y$ is constant on the circle and drops out. The neighbours add a translation and a rotation, which do no work because force and torque vanish. Their stress and strain at the core are linear in distance from the line and change the energy by order $W_0(r_0/D)^2$. To leading order in $r_0/D$,

$$W_{\rm el}=W_0\left[1-\ln\frac{2\pi r_0}D-\frac{1-2\nu}{4(1-\nu)}\right]. \tag{5}$$

## (e) What is the energy per area of boundary?

**Solution.** Each dislocation occupies a height $D$, so $\gamma=(W_{\rm el}+E_c)/D$. Put $D=b/\theta$. Then $W_0/D=(W_0/b)\,\theta$ and $-\ln(2\pi r_0/D)=\ln[b/(2\pi r_0)]-\ln\theta$, which gives the Read–Shockley law

$$\boxed{\gamma=E_0\,\theta\,(A-\ln\theta)},\qquad E_0=\frac{W_0}b=\frac{Gb}{4\pi(1-\nu)},$$

$$A=1+\ln\frac b{2\pi r_0}-\frac{1-2\nu}{4(1-\nu)}+\frac{E_c}{W_0}.$$

The factor $\theta$ counts dislocations. The term $-\ln\theta$ records how far each strain field reaches before its neighbours screen it. Elasticity fixes $E_0$, whereas $A$ also needs the core energy.

The radius $r_0$ is a bookkeeping choice. Enlarging it to $r_0'$ moves the energy $W_0\ln(r_0'/r_0)$ of part (b) from the elastic region into $E_c$. In $A$, the second term falls by $\ln(r_0'/r_0)$ and the last rises by the same amount.

## (f) How does the law begin to fail as the angle grows?

**Solution.** Find the first correction to (5). Near the central line $F=1/z+\kappa z+\dots$, with $\kappa=\pi^2/(3D^2)$. By (1), the neighbours' part $\kappa z$ gives $\Sigma=2S_0\kappa y$, $\Delta=0$ and $\sigma_{xy}=-S_0\kappa x$. Its cross term with the central field in (3) has the angular integral

$$\frac{S_0^2}{4G}\,2\left[-4\pi\kappa\left(\tfrac12-\nu\right)-\pi\kappa\right]=-\frac{W_0\kappa(3-4\nu)}{2(1-\nu)},$$

where $S_0^2/4G=W_0/[4\pi(1-\nu)]$. Enlarging the core removes material, so the energy outside changes by minus this value times $r_0\,dr_0$. Integration from zero gives

$$\delta W=W_0\,\frac{\pi^2(3-4\nu)}{12(1-\nu)}\left(\frac{r_0}D\right)^2. \tag{6}$$

Since $r_0/D\simeq r_0\theta/b$, this correction to $\gamma$ grows as $\theta^3$. Putting $D=b/\theta$ in (e) leaves a second error, which does not depend on $r_0$. By the expansion in (a), the law exceeds its value at the exact spacing by about $E_0\theta^3(A-1-\ln\theta)/24$. In the example of (h) this is only a few per cent of (6), but it remains when $r_0$ is made small. The law is a small-angle result. Equation (6) gives the scale of the correction for a chosen core, not a definite angle of failure, because it assumes that $E_c$ does not change with $D$. Halving $r_0$ and lowering $E_c$ by $W_0\ln2$ leaves $A$ unchanged but divides (6) by four. At larger angles the cores approach one another, and a fixed $E_c$ is no longer justified for any choice of $r_0$.

## (g) Where is the maximum, and do boundaries gain by merging?

**Solution.** The derivative is $d\gamma/d\theta=E_0(A-1-\ln\theta)$. It vanishes at $\theta_m=e^{A-1}$, where $\gamma_m=E_0\theta_m$. This maximum belongs to the formula, and it has physical meaning only if $\theta_m$ lies in the range where the law holds.

Let two boundaries of angle $\theta/2$ merge into one of angle $\theta$, with the same number of dislocations and the same core energy. The saving is

$$2E_0\frac\theta2\left(A-\ln\frac\theta2\right)-E_0\theta(A-\ln\theta)=E_0\theta\ln2 .$$

It is positive and independent of $A$. Halving the spacing shortens the reach of each strain field by a factor of two.

## (h) What is the energy of a 2° boundary in LiF?

Take a tilt about [001] with $b=\frac12[110]$. The inputs chosen for the example, of roughly the size found in LiF, are a lattice constant of 4.03 Å and elastic constants $C_{11}=112$, $C_{12}=46$, $C_{44}=63$ GPa. Their last figures serve only to make the arithmetic reproducible. Choose $r_0=b$ and $E_c=0.35$ eV/Å. The core energy is an assumption of the example, not a computed property of LiF.

**Solution.** The Voigt average gives a shear modulus of $(112-46+3\cdot63)/5=51$ GPa. With the bulk modulus $(112+2\cdot46)/3=68$ GPa,

$$\nu=\frac{3\cdot68-2\cdot51}{2(3\cdot68+51)}=0.20 .$$

In the units of the example $G=0.3183$ eV/Å$^3$, and $b=4.03/\sqrt2=2.850$ Å. Then

$$W_0=\frac{0.3183\cdot2.850^2}{4\pi\cdot0.80}=0.257\ \text{eV/Å},\qquad E_0=0.0902\ \text{eV/Å}^2,$$

$$A=1-\ln2\pi-0.1875+1.3612=0.336 .$$

For $\theta=0.03491$ the spacing is $D=81.6$ Å (8.16 nm), and $-\ln\theta=3.355$. The law gives

$$\gamma=0.0902\cdot0.03491\cdot(0.336+3.355)=0.0116\ \text{eV/Å}^2,$$

or 0.186 J/m². Of the 0.950 eV/Å per dislocation, 0.600 is elastic energy outside the core and 0.350 is the assumed core energy.

The law can be compared with direct integration of the strain-energy density (3) over the cell, holding $r_0$ and $E_c$ fixed. Most of each error comes from the choice $r_0=b$. With $r_0=b/2$ and $E_c$ lowered by $W_0\ln2$, the law gives the same values, but its error at 10° is only −0.75 %. Energies are in eV/Å$^2$, and the error is relative to the integrated value.

| Angle | Law | Integrated | Error |
|---|---|---|---|
| 1° | 0.006904 | 0.006905 | −0.015 % |
| 2° | 0.01163 | 0.01163 | −0.07 % |
| 5° | 0.0218 | 0.0220 | −0.6 % |
| 10° | 0.0328 | 0.0338 | −3.0 % |
| 15° | 0.0396 | 0.0429 | −7.7 % |

At 5°, equation (6) divided by $D$ predicts a shortfall of 0.00014 eV/Å$^2$, and the unrounded values differ by 0.00013. The formal maximum lies at 29°, beyond the range compared here, so it is not a prediction for LiF. Merging two 1° boundaries saves 0.00218 eV/Å$^2$ by integration, in agreement with $E_0\theta\ln2$.

For a real LiF crystal the inputs matter more than the 0.07 % error of the formula at 2°. Raising $E_c$ by 0.10 eV/Å raises $\gamma$ by 10.5 %. LiF is not elastically isotropic: the anisotropic energy factor for this dislocation is 0.90 of the isotropic one, which lowers $\gamma$ by about 7 % if only the elastic prefactor is changed. Anisotropy also shifts the constant $A$, and with the full anisotropic field at the same $r_0$ and $E_c$ the reduction is closer to 6 %. An assumed softening of the elastic constants by $5\times10^{-4}$ per kelvin lowers $\gamma$ by about 9 % for a rise of 300 K, with $E_c$ held fixed. Two other effects are small for the inputs assumed. An assumed line charge of one electron charge per 100 Å, with dielectric constant 9 and the field of each line cut off at distance $D$, adds about 0.06 %. Unlike the strain fields, the fields of like-charged neighbours add, so this screening must come from point defects in the crystal. The charge energy of the whole wall grows with the screening length, to about 0.6 % for a length of $10D$, and it scales as the square of the line charge. Shifting the dislocations to the nearest of a set of planes spaced $b$ apart adds about 0.01 % through their interaction. The $(1\bar10)$ lattice planes of LiF are only $b/2$ apart, so shifts to them are smaller and cost less. The example therefore supports a value near 0.2 J/m², conditional on the assumed core energy. A real boundary may also be curved, partly twisted or decorated with impurities, and those effects are not estimated here. The unrounded values for $r_0=b$ are in the numerical output.

## Calculated quantities

```
LiF lattice constant, rough input: 4.03 angstrom
C11, C12, C44, rough inputs: 112, 46, 63 GPa
Voigt shear modulus G: 0.3183 eV/angstrom^3 = 51.0 GPa
Voigt Poisson ratio: 0.200
Burgers vector b: 2.850 angstrom
core radius r0, chosen: 2.850 angstrom
core energy Ec, chosen: 0.35 eV/angstrom
line energy scale W0: 0.2571 eV/angstrom
boundary energy scale E0: 0.09023 eV/angstrom^2
core-surface term / W0: -0.1875
Ec / W0: 1.3612
Read-Shockley constant A: 0.3358
example angle: 2.0 degree = 0.03491 rad
spacing D: 81.64 angstrom = 8.164 nm
minus ln(theta): 3.3551
elastic energy outside core: 0.5997 eV/angstrom
total energy per dislocation: 0.9497 eV/angstrom
gamma, law: 0.011625 eV/angstrom^2 = 0.1863 J/m^2
gamma, integrated: 0.011633 eV/angstrom^2
angle (degree), D (angstrom), law, integrated (eV/angstrom^2), law error (%)
 1  163.27  0.006904  0.006905  -0.015
 2  81.64  0.011625  0.011633  -0.071
 5  32.66  0.021848  0.021977  -0.591
10  16.35  0.032779  0.033800  -3.020
15  10.92  0.039591  0.042895  -7.702
formal maximum angle: 29.49 degree
formal maximum energy: 0.04644 eV/angstrom^2
saving, two 1-degree walls merged: 0.002177 eV/angstrom^2
test rotation jump / (b/D): 0.99998
test cut work / W0 at r0/D=0.01: 3.76762 summed, 3.76746 formula
wall/single slip-plane shear at x=D: 0.0740
anisotropic/isotropic edge factor: 0.8961
anisotropy effect on gamma, prefactor only: -6.56 %
effect on gamma of +0.10 eV/angstrom in Ec: 10.53 %
assumed softening slope: 5.0e-04 per K; rise: 300 K
softening effect on gamma, elastic part only: -9.47 %
assumed charge: one e per 100 angstrom; dielectric constant: 9
charge energy / total line energy: 0.0565 %
plane-rounding energy / total line energy: 0.0112 %
```
